# Germanium donors and acceptors in gallium arsenide at equilibrium

In a model of germanium-doped gallium arsenide at 900 K under 1 Torr of As$_4$ vapour, there are about 1900 germanium donors for each germanium acceptor when the total germanium density is $10^{15}\ \mathrm{cm^{-3}}$. At $10^{19}\ \mathrm{cm^{-3}}$ the ratio is 1.10. Temperature and arsenic activity are the same in both cases. What differs is the Fermi energy, which the germanium itself moves.

Germanium has one valence electron more than gallium and one fewer than arsenic. On a gallium site it can give up an electron and become the donor Ge$_{\rm Ga}^+$; on an arsenic site it can take one and become the acceptor Ge$_{\rm As}^-$. Let $D$ and $A$ be the densities of these two ions, and $R=D/A$. I assume that germanium is dilute and randomly placed, that vacancies are too few to affect the balance of sites or of charge, and that the crystal exchanges arsenic freely with a reservoir.

Take a crystal with $M$ sites on each sublattice, $N_{\rm Ga}$ gallium atoms, $N_{\rm As}$ arsenic atoms, $n_D$ donors and $n_A$ acceptors. Every site is filled, so

$$
M=N_{\rm Ga}+n_D=N_{\rm As}+n_A .
$$

Hold the numbers of gallium and germanium atoms fixed, and move one germanium atom from an arsenic site to a gallium site. Then $n_D$ rises by one and $n_A$ falls by one. The first equality says that $M$ rises by one: the crystal gains a pair of sites. Since $N_{\rm As}=N_{\rm Ga}+n_D-n_A$, the crystal takes up two arsenic atoms, one to fill the site left behind and one for the new arsenic site. The charge of the germanium changes from $-1$ to $+1$, so two electrons are released:

$$
\mathrm{Ge_{As}^-}+2\,\mathrm{As(reservoir)}\longrightarrow
\mathrm{Ge_{Ga}^+}+2\,\mathrm{As_{As}}+2e^- .
$$

Let $g_0$ be the free energy of the pure host per GaAs pair. Let $G_D$ be the change in crystal free energy when one host gallium atom is replaced by Ge$_{\rm Ga}^+$ at fixed $M$, and $G_A$ the change when one arsenic atom is replaced by Ge$_{\rm As}^-$. Both exclude the entropy of choosing sites. Electron energies, including the Fermi energy $E_F$, are measured from the local valence-band edge. The charged ions have closed shells and so carry no extra electronic degeneracy.

With arsenic at chemical potential $\mu_{\rm As}$ and electrons at $E_F$, the function to minimize is

$$
\Omega=Mg_0+n_DG_D+n_AG_A-\mu_{\rm As}N_{\rm As}
+E_F(n_D-n_A)-kT\ln W .
$$

The $E_F$ term is positive for donors because each has delivered an electron to the electron reservoir. The number of arrangements is

$$
W=\binom{M}{n_D}\binom{M}{n_A},\qquad
\ln\binom{M}{n}\simeq n\ln\frac{M}{n}+n\quad(1\ll n\ll M).
$$

Along the exchange, $dn_A=-dn_D$, $dM=dn_D$ and $dN_{\rm As}=2\,dn_D$. The derivative of $n\ln(M/n)+n$ with respect to $n$ is $\ln(M/n)$. Its derivative with respect to $M$ is $n/M$, which is dropped in the dilute limit. Hence

$$
\frac{d\ln W}{dn_D}=\ln\frac{M}{n_D}-\ln\frac{M}{n_A}
=-\ln\frac{n_D}{n_A},
$$

and setting $d\Omega/dn_D=0$ gives

$$
g_0+G_D-G_A-2\mu_{\rm As}+2E_F+kT\ln\frac{n_D}{n_A}=0 .
$$

Define the arsenic activity $a$ by $\mu_{\rm As}=\mu_{\rm As}^\circ+kT\ln a$, and collect the constants in $\Delta G=G_D-G_A+g_0-2\mu_{\rm As}^\circ$. Then

$$
\boxed{R=\frac{D}{A}=a^2\exp\left[-\frac{\Delta G+2E_F}{kT}\right]}
$$

The square of the activity comes from the two arsenic atoms taken up, and the factor $2E_F$ from the two electrons released. At fixed temperature and activity, a higher Fermi energy makes electrons costlier to release and favours acceptors. $\Delta G$ itself depends on temperature, so the formula with a constant $\Delta G$ does not give the full temperature dependence.

Equilibrium of the host requires $\mu_{\rm Ga}+\mu_{\rm As}=g_0$ to leading order in dilution. At fixed temperature the product of the gallium and arsenic activities is therefore constant, and $R\propto a_{\rm Ga}^{-2}$ at fixed $E_F$. A metal that dissolves gallium and lowers its activity thus favours donors, provided that the semiconductor stays in equilibrium with it.

For an ideal vapour of As$_q$ molecules, $q\mu_{\rm As}=\mu_{{\rm As}_q}$, and $\mu_{{\rm As}_q}$ contains $kT\ln P$. Thus $a\propto P^{1/q}$. At fixed $E_F$, $R$ varies as the square root of the As$_4$ partial pressure, or as the first power of the As$_2$ partial pressure. Below, $P$ is the As$_4$ partial pressure and $a=1$ at 1 Torr, so $a^2=(P/1\ \mathrm{Torr})^{1/2}$.

To find $E_F$ we need the carriers. For a parabolic band of density-of-states mass $m_v$, the Boltzmann sum over wave vectors and two spins is

$$
2\int\frac{d^3k}{(2\pi)^3}\,e^{-\hbar^2k^2/2m_vkT}
=2\left(\frac{m_vkT}{2\pi\hbar^2}\right)^{3/2}.
$$

The conduction-band density $N_c$ is the sum of such terms over the valleys, each multiplied by $e^{-\Delta_v/kT}$, where $\Delta_v$ is the valley's height above the conduction edge. The valence band has one such term, $N_v$. With gap $E_g$, $n=N_ce^{-(E_g-E_F)/kT}$ and $p=N_ve^{-E_F/kT}$. Their product is $n_i^2=N_cN_ve^{-E_g/kT}$, and they are equal at

$$
E_i=\frac{E_g}{2}+\frac{kT}{2}\ln\frac{N_v}{N_c}.
$$

Put $\eta=(E_F-E_i)/kT$, so that $n=n_ie^\eta$ and $p=n_ie^{-\eta}$. Let $R_i$ be the site ratio at $E_F=E_i$, and write $R_i=e^{2\eta_0}$. The boxed law becomes $R=e^{2(\eta_0-\eta)}$. If all the germanium is in the two ionized forms, $D+A=N$, and

$$
\frac{D-A}{N}=\frac{R-1}{R+1}=\tanh(\eta_0-\eta).
$$

Neutrality, $n-p=D-A$, then gives one equation for the Fermi energy:

$$
2n_i\sinh\eta=N\tanh(\eta_0-\eta).
$$

The left side rises with $\eta$ and the right side falls, so there is one root. For $\eta_0>0$ the right side is larger at $\eta=0$ and the left side is larger at $\eta=\eta_0$, so the root lies between. For $\eta_0<0$ the signs reverse. In this model the arsenic activity therefore fixes the conductivity type at a given temperature, whatever the germanium density.

The example uses rough typical band data for GaAs at 900 K, where $kT=0.07756$ eV: a gap of 1.12 eV, a hole mass of $0.53m$, and conduction minima $\Gamma$, L and X of density-of-states mass $0.067m$, $0.56m$ and $0.85m$ at 0, 0.25 and 0.52 eV; the last two masses already include the four equivalent L and three equivalent X valleys. The valleys contribute $2.26$, $2.18$ and $0.13$ times $10^{18}\ \mathrm{cm^{-3}}$, so $N_c=4.56\times10^{18}\ \mathrm{cm^{-3}}$; the four L valleys together matter almost as much as $\Gamma$. With $N_v=5.03\times10^{19}\ \mathrm{cm^{-3}}$, one finds $n_i=1.11\times10^{16}\ \mathrm{cm^{-3}}$ and $E_i=0.653$ eV. The exchange energy $\Delta G=-1.90$ eV is a round model parameter, not a material constant. At 1 Torr,

$$
R_i=\exp\left[\frac{1.90-2(0.6531)}{0.07756}\right]\simeq2115,
\qquad \eta_0=3.83 .
$$

For $N=10^{18}\ \mathrm{cm^{-3}}$, a bracketing root search gives $E_F=0.9215$ eV, or $\eta=3.46$. Hence $R=e^{2(3.828-3.460)}\simeq2.09$, with $D=6.76\times10^{17}$ and $A=3.24\times10^{17}\ \mathrm{cm^{-3}}$. The net doping is $3.52\times10^{17}\ \mathrm{cm^{-3}}$, about a third of the germanium put in.

Three ranges of density explain the opening numbers. For $N\ll n_i$, $\eta$ is small and the neutrality equation gives $2n_i\eta\simeq N\tanh\eta_0$, so

$$
R\simeq R_i\exp\left[-\frac{N}{n_i}\tanh\eta_0\right].
$$

At $10^{15}\ \mathrm{cm^{-3}}$ this is $2115\,e^{-0.090}\simeq1930$. At high density, $\delta=\eta_0-\eta$ is small, and $N\delta\simeq2n_i\sinh\eta_0$. Since $R=e^{2\delta}\simeq1+2\delta$,

$$
R\simeq1+\frac{2S}{N},\qquad
D-A\to S=2n_i\sinh\eta_0 .
$$

Here $S=5.09\times10^{17}\ \mathrm{cm^{-3}}$, and at $N=10^{19}\ \mathrm{cm^{-3}}$ the formula gives 1.10. Further germanium then enters almost equally on the two sublattices. Between these limits, when $n_i\ll N\ll S$, nearly every germanium atom is a donor and $n\simeq N$, so $R\simeq R_i(n_i/N)^2$. At $10^{17}\ \mathrm{cm^{-3}}$ this estimate is 26, against 29 from the full equation.

The same feedback weakens the response to pressure. Since $\eta_0$ contains $\tfrac14\ln P$, differentiate the neutrality equation at fixed $N$ and $T$:

$$
2n_i\cosh\eta\,d\eta
=N\,\mathrm{sech}^2(\eta_0-\eta)\,(d\eta_0-d\eta).
$$

On the left, $2n_i\cosh\eta=n+p$. On the right, $N\,\mathrm{sech}^2(\eta_0-\eta)=N[1-(D-A)^2/N^2]=4DA/N$, because $N=D+A$. Solving for $d\eta$ gives

$$
d\eta_0-d\eta=\frac{n+p}{n+p+4DA/N}\,d\eta_0 .
$$

With $d\ln R=2(d\eta_0-d\eta)$ and $d\eta_0=\tfrac14d\ln P$,

$$
\frac{d\ln R}{d\ln P}
=\frac12\,\frac{n+p}{n+p+4DA/N}.
$$

At 1 Torr and $10^{18}\ \mathrm{cm^{-3}}$, $n+p=3.53\times10^{17}$ and $4DA/N=8.76\times10^{17}\ \mathrm{cm^{-3}}$, so the exponent is 0.144 instead of 0.5. From $10^{-9}$ to 1 Torr the ratio rises only from 0.93 to 2.09. At fixed $E_F$ it would have grown by $10^{4.5}$. The type changes where $R_i=1$, that is at $P=2115^{-2}\simeq2.2\times10^{-7}$ Torr. This pressure depends strongly on the chosen $\Delta G$.

If the impurities are treated as isolated, with sharp levels, some germanium atoms are neutral. A donor with level $E_d$ can hold one electron of either spin, with weight $2e^{(E_F-E_d)/kT}$ relative to the ionized donor. An acceptor with level $E_a$ can hold a hole in one of four states, with weight $4e^{(E_a-E_F)/kT}$. The ratio of all isolated germanium atoms on the two sites is therefore

$$
R_{\rm total}=R\,
\frac{1+2e^{(E_F-E_d)/kT}}{1+4e^{(E_a-E_F)/kT}} .
$$

With rough depths of 0.006 eV for the donor and 0.040 eV for the acceptor, solving neutrality again at 1 Torr and $10^{18}\ \mathrm{cm^{-3}}$ gives $R=2.22$ and $R_{\rm total}=2.58$. These figures overstate the effect, nearly all of which comes from the donors. Their level is much shallower than $kT$, and at this density they are about 11 nm apart, close to the 10 nm Bohr radius of a bound electron, so an electron is hardly bound to any one donor. With every donor ionized, both ratios return to 2.09.

Donors and acceptors also attract. An acceptor has four neighbouring gallium sites, each holding a donor with a probability proportional to $D/N_s$, where $N_s$ is the density of sites on one sublattice. In the dilute limit the pair density is, in Gaussian units (used also for the depletion width below),

$$
C=\frac{4DA}{N_s}\exp\left(\frac{e^2}{\epsilon rkT}\right).
$$

For a lattice constant of 0.565 nm, $r=0.245$ nm. With $\epsilon=12.9$ the Coulomb energy is 0.456 eV, though using a bulk dielectric constant at this distance is crude. About 4% of the acceptors are then paired at $10^{18}\ \mathrm{cm^{-3}}$. At $10^{19}\ \mathrm{cm^{-3}}$ the same expression gives about 0.3 pairs for each isolated acceptor, so the picture of isolated ions is poor at that density. Taking the expression at face value, the ratio of isolated ions becomes 1.13 and the ratio for all germanium stays near 1.10.

Fermi–Dirac carriers alone change $R$ from 2.09 to 2.07. Nonparabolicity of the lowest valley, with a rough coefficient of $0.6\ \mathrm{eV^{-1}}$, gives 2.20. All four corrections together, solved numerically, give an ionized ratio of 2.36 and a ratio of 2.66 for all germanium, pairs included. Without the doubtful neutral atoms, the other three give about 2.2 for both. The net doping barely moves: it is about $3.6\times10^{17}\ \mathrm{cm^{-3}}$ with all four and $3.7\times10^{17}\ \mathrm{cm^{-3}}$ with the other three. Two further effects are left out. Gallium vacancies holding a total negative charge of $10^{17}$ electrons per $\mathrm{cm^3}$ would alone raise $R$ from 2.09 to 2.47. The surrounding charges also lower the energy of an electron, by about 0.009 eV in a rough Debye–Hückel estimate, which would alone raise $R$ to 2.23. That estimate lets the germanium ions screen along with the carriers; with carriers alone the shift is half as large and $R$ is 2.16. The result is also sensitive to the exchange energy: raising $\Delta G$ by 0.10 eV multiplies $R$ by 0.28 at fixed $E_F$, and lowers the self-consistent value from 2.09 to 1.55. The band data matter less: $0.067m$ is a low-temperature mass, and $0.063m$ would give $R=2.04$ and a net doping of $3.4\times10^{17}\ \mathrm{cm^{-3}}$.

At a metal contact the bands bend, and $E_F$ must be taken from the local valence edge. Suppose that the Fermi energy is pinned 0.8 eV below the conduction edge at the interface, so that $E_F=0.32$ eV there. This barrier is a typical room-temperature figure; scaled down with the gap it would put $E_F$ near 0.49 eV and the ratio below near $10^5$. At 1 Torr,

$$
R=\exp\left[\frac{1.90-0.64}{0.07756}\right]\simeq1.1\times10^7 .
$$

The band bending is $\psi=0.8-(1.12-0.9215)\simeq0.60$ eV. Integrating Poisson's equation for a uniform net doping $D-A$ gives a depletion width $w=[\epsilon\psi/2\pi e^2(D-A)]^{1/2}\simeq49$ nm with the bulk value. This is a length scale rather than a solved profile: the donor fraction rises toward the metal, and the hole density at the interface, $N_ve^{-0.32/kT}\simeq8\times10^{17}\ \mathrm{cm^{-3}}$, is not negligible. Both add positive charge and narrow the layer. If germanium could also diffuse, donors would gather at the interface by a factor $e^{\psi/kT}$ of about 2000, beyond the dilute limit assumed here.

Real germanium-doped GaAs does show both types: growth from gallium-rich solution commonly gives p-type material, and arsenic-rich growth can give n-type. The example shows only the direction of this trend. At the gallium-rich edge of stability, somewhere between $10^{-13}$ and a few times $10^{-9}$ Torr depending on the formation free energy assumed, it gives compensated p-type material with a net acceptor density of a few times $10^{16}$ to a few times $10^{17}\ \mathrm{cm^{-3}}$. It is not fitted to any growth process, where temperature, surface band bending and kinetics also matter. Alloyed gold–germanium contacts are usually heated only briefly, near 700 K, which is cooler than this example, and they contain several phases. Complete exchange between sites is therefore doubtful there. If germanium had equilibrated at $10^{-3}$ Torr and its sites then stayed frozen under 1 Torr, the ratio would remain 1.18 instead of reaching 2.09. Freezing on cooling is also what would carry the calculated net doping to room temperature. That doping, a few times $10^{17}\ \mathrm{cm^{-3}}$, is well below the roughly $10^{19}\ \mathrm{cm^{-3}}$ wanted for a low-resistance tunnelling contact. For $\eta_0\gg1$ the limit is $S\simeq n_ie^{\eta_0}\propto P^{1/4}$ at fixed temperature, so a tenfold gain would need $10^4$ times the pressure. That exceeds the rough 1000 Torr at which solid arsenic is taken to form, and the carriers would no longer be non-degenerate.
